# Schottky equilibrium with impurity–vacancy association in SrCl2-doped NaCl: verification in Python

```python
# Free cation vacancies in NaCl doped with SrCl2.
# Result under test: the free-vacancy site fraction x is the unique positive root of
#     x - KS/x = c/(1 + KA*x),
# and x = max(sqrt(KS), min(c, sqrt(c/KA))) within a factor (1+sqrt(5))/2.
# c: total Sr site fraction; KS: Schottky product; KA: association constant;
# h_s, s_s: Schottky enthalpy (eV) and entropy (eV/K); h_a: pair binding (eV).
# All material parameters are rough typical values for NaCl.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

k = const.physical_constants['Boltzmann constant in eV/K'][0]
e2 = const.e / (4 * math.pi * const.epsilon_0) * 1e9   # Gaussian e^2 in eV nm
h_s, s_s, h_a = 2.4, 9.0 * k, 0.6
a_lat, eps = 0.56, 6.0
h_m, attempt = 0.7, 1e13
T_top = 1070.0                                       # rough melting point, K
sites = 4 / a_lat**3                                 # cation sites per nm^3
phi = (1 + math.sqrt(5)) / 2

# Neighbour shells of the fcc cation lattice, by enumeration (unit a/2)
d2 = [i*i + j*j + l*l for i in range(-3, 4) for j in range(-3, 4)
      for l in range(-3, 4) if (i + j + l) % 2 == 0 and (i, j, l) != (0, 0, 0)]
shells = sorted(set(d2))
z1, z2 = d2.count(shells[0]), d2.count(shells[1])
r1, r2 = [a_lat / 2 * math.sqrt(q) for q in shells[:2]]


def KS(T):
    return math.exp(s_s / k - h_s / (k * T))


def KA(T, bind=h_a):
    return z1 * math.exp(bind / (k * T))


def free_vacancies(c, ks, ka):
    def balance(log_x):
        x = math.exp(log_x)
        return 2 * log_x - math.log(ks + c * x / (1 + ka * x))
    return math.exp(brentq(balance, -80.0, 0.0, xtol=1e-13, maxiter=500))


def state(c, T):
    x = free_vacancies(c, KS(T), KA(T))
    y = KS(T) / x
    s = c / (1 + KA(T) * x)
    theta = KA(T) * x / (1 + KA(T) * x)
    energy = (y * h_s + s * theta * h_a) / (x + y + s * theta)
    return x, y, s, theta, energy


def T_intrinsic(c):
    return h_s / (s_s - 2 * k * math.log(c))


def T_assoc(c, bind=h_a):
    return bind / (k * math.log(1 / (z1 * c)))


def T_direct(c, bind=h_a):
    return (h_s - bind) / (s_s + k * math.log(z1 / c))


def T_triple(bind=h_a):
    return (h_s / 2 - bind) / (k * math.log(z1) + s_s / 2)


# Test: canonical partition sum over pair and Schottky numbers
def log_choose(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


N_sites, n_sr = 4.0e7, 400
c_main = n_sr / N_sites
pairs = np.arange(n_sr + 1)[:, None]
schottky = np.arange(3001)[None, :]
n_free = n_sr - pairs + schottky
log_count = (log_choose(n_sr, pairs) + pairs * math.log(z1)
             + log_choose(N_sites - (z1 + 1) * n_sr, n_free)
             + log_choose(N_sites, schottky))
sum_rows = []
for T in (500.0, 820.0, 950.0):
    log_w = log_count - (schottky * (h_s - T * s_s) - pairs * h_a) / (k * T)
    w = np.exp(log_w - log_w.max())
    mean = float((w * n_free).sum() / w.sum())
    predicted = N_sites * state(c_main, T)[0]
    # number fluctuations and site blocking shift the mean by less than one defect
    assert abs(mean - predicted) < 1.0, (T, mean, predicted)
    sum_rows.append((T, mean, predicted))

# Test: cubic has one positive root, equal to the solver's; energy by differences
for c in (1e-6, 1e-5, 2e-4):
    for T in (500.0, 700.0, 850.0, 1000.0):
        ks, ka = KS(T), KA(T)
        roots = np.roots([ka * c, 1.0, -(ks * ka / c + 1), -ks / c**2])
        good = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real > 0]
        x, y, s, theta, energy = state(c, T)
        assert len(good) == 1 and abs(good[0] * c / x - 1) < 1e-7
        b, db = 1 / (k * T), 1e-3
        up, down = [state(c, 1 / (k * (b + q)))[0] for q in (db, -db)]
        slope = -(math.log(up) - math.log(down)) / (2 * db)
        assert abs(slope - energy) < 1e-5

# Test: limiting Arrhenius energies in strongly separated regimes
assert abs(state(1e-9, 1000.0)[4] - h_s / 2) < 0.001
assert abs(state(1e-4, 300.0)[4] - h_a / 2) < 0.001
assert state(1e-10, 450.0)[4] < 0.01

# Test: regime rule within the golden ratio for random constants
rng = np.random.default_rng(7)
ratios = []
for _ in range(15000):
    ks, ka = 10**rng.uniform(-20, -6), 10**rng.uniform(0, 12)
    c = 10**rng.uniform(-8, -3)
    rule = max(math.sqrt(ks), min(c, math.sqrt(c / ka)))
    ratios.append(free_vacancies(c, ks, ka) / rule)
assert min(ratios) > 1 / phi - 1e-9 and max(ratios) < phi + 1e-9

# Test: boundary temperatures found from the solved concentrations
for c in (1e-6, 1e-5):
    T1 = brentq(lambda T: free_vacancies(c, KS(T), 0.0) / c - phi, 400, 1400)
    T2 = brentq(lambda T: free_vacancies(c, 0.0, KA(T)) / c - 1 / phi, 300, 1400)
    assert abs(T1 - T_intrinsic(c)) < 1e-3 and abs(T2 - T_assoc(c)) < 1e-3
T_star = T_triple()
c_star = math.sqrt(KS(T_star))
log_c = brentq(lambda q: T_intrinsic(math.exp(q)) - T_assoc(math.exp(q)),
               math.log(1e-8), math.log(1e-2))
assert abs(math.exp(log_c) / c_star - 1) < 1e-6
triple_ratio = state(c_star, T_star)[0] / c_star
assert abs(triple_ratio - 2 * math.cos(2 * math.pi / 7)) < 1e-7

# Test: direct intrinsic-associated boundary, strong binding so KA*x >> 1
T3 = T_direct(1e-4, 1.1)
x3 = free_vacancies(1e-4, KS(T3), KA(T3, 1.1))
assert KA(T3, 1.1) * x3 > 50
assert abs(x3 / math.sqrt(2 * KS(T3)) - 1) < 0.01


# Smallest local Arrhenius energy in the solid
def flattest(c):
    return min((state(c, T)[4], T) for T in np.arange(250.0, T_top + 1, 2.0))


c_flat = math.exp(brentq(lambda q: flattest(math.exp(q))[0] - 0.05,
                         math.log(1e-10), math.log(1e-5), xtol=1e-3))

# Test: potential of the screening cloud from the linear screening equation, R = 1
kap = 0.5
mesh = np.linspace(1, 31, 400)
sol = solve_bvp(lambda r, u: np.vstack((u[1], kap**2 * u[0])),
                lambda ua, ub: np.array([ua[1] - ua[0] + 1, ub[0]]),
                mesh, np.zeros((2, mesh.size)), tol=1e-6)
assert sol.success
assert abs(sol.sol(1.0)[0] - 1 + kap / (1 + kap)) < 1e-4


def screened(c, T):
    x = state(c, T)[0]
    for _ in range(300):
        kappa = math.sqrt(8 * math.pi * e2 * sites * x / (eps * k * T))
        log_g = -e2 * kappa / (2 * eps * k * T * (1 + kappa * r2))
        g2 = math.exp(2 * log_g)
        new = free_vacancies(c, KS(T) / g2, KA(T) * g2)
        change, x = abs(new / x - 1), new
        if change < 1e-11:
            break
    assert change < 1e-9
    return x, kappa * r2


# Association relaxation: diffusion-limited capture at the Coulomb radius
def relaxation_rate(c, T):
    x, y, s, theta, energy = state(c, T)
    hop = attempt * math.exp(-h_m / (k * T))
    diffusion = z1 * hop * r1**2 / 6
    capture = 4 * math.pi * diffusion * e2 / (eps * k * T) * sites
    return capture * (x + s + 1 / KA(T))


# Test: small deviations of the pair number decay at the sum x + s + 1/KA
x, y, s, theta, energy = state(c_main, 600.0)
offset = 1e-4
scale = x + s + 1 / KA(600.0)


def pair_flow(t, dev):
    d = dev[0] * c_main
    flow = (s - d) * (x - d) - (theta * c_main + d) / KA(600.0)
    return [flow / (c_main * scale)]


run = solve_ivp(pair_flow, (0, 1), [offset], rtol=1e-9, atol=1e-14)
assert abs(run.y[0, -1] / offset * math.e - 1) < 0.01
T_freeze = brentq(lambda T: math.log(relaxation_rate(c_main, T) * 3600), 180, 600)

print(f"Inputs (rough): h_S {h_s} eV, s_S {s_s/k:.1f} k, h_A {h_a} eV")
print(f"Lattice constant {a_lat} nm, dielectric constant {eps}")
print(f"Neighbours: first shell {z1}, second shell {z2}")
print(f"Cation sites: {sites*1e21:.3e} cm^-3")
print(f"Sr density at 10 ppm: {c_main*sites*1e21:.3e} cm^-3")
print(f"Coulomb pair energy e^2/(eps r): {e2/(eps*r1):.3f} eV")
print("Partition sum, 10 ppm: T (K), mean count, formula count")
for row in sum_rows:
    print(f"  {row[0]:.0f}  {row[1]:.2f}  {row[2]:.2f}")
print(f"Random scan x/rule: min {min(ratios):.4f}, max {max(ratios):.4f}")
print(f"Golden ratio {phi:.4f}, inverse {1/phi:.4f}")
print("Boundaries: c (ppm), T1 (K), T2 (K)")
for c in (1e-6, 1e-5, 2e-4):
    print(f"  {c*1e6:.0f}  {T_intrinsic(c):.1f}  {T_assoc(c):.1f}")
print(f"Direct boundary T3 at 200 ppm: {T_direct(2e-4):.1f} K")
print(f"KA*x at that T3: {KA(T_direct(2e-4))*state(2e-4, T_direct(2e-4))[0]:.2f}")
print(f"Triple point without screening: T* {T_star:.1f} K, c* {c_star*1e6:.1f} ppm")
print(f"x/c at triple point: {triple_ratio:.5f}")
T_alt = T_triple(0.55)
print(f"With h_A 0.55 eV: T* {T_alt:.1f} K, c* {math.sqrt(KS(T_alt))*1e6:.1f} ppm")
print("10 ppm: T (K), x, y, paired fraction, E (eV)")
for T in (400., 500., 600., 700., 800., 900., 1000., 1050.):
    x, y, s, theta, energy = state(c_main, T)
    print(f"  {T:.0f}  {x:.3e}  {y:.3e}  {theta:.4f}  {energy:.3f}")
x8 = state(c_main, 800.0)[0]
print(f"800 K: KS {KS(800.):.3e}, KA {KA(800.):.3e}")
print(f"800 K: free vacancies {x8*sites*1e21:.3e} cm^-3")
print("Smallest E: c (ppm), E (eV), at T (K)")
for c in (1e-6, 1e-5, 2e-4):
    e_min, T_min = flattest(c)
    print(f"  {c*1e6:.0f}  {e_min:.3f}  {T_min:.0f}")
print(f"Doping for smallest E of 0.05 eV: {c_flat*1e6:.4f} ppm")
print("Neglected, 10 ppm: T (K), screening in linear theory (%), kappa*R, 2nd shell (%)")
for T in (500., 800., 1000.):
    x0 = state(c_main, T)[0]
    xs, kr = screened(c_main, T)
    x2 = free_vacancies(c_main, KS(T), KA(T) * (1 + z2 / z1))
    print(f"  {T:.0f}  {100*(xs/x0-1):+.1f}  {kr:.3f}  {100*(x2/x0-1):+.1f}")
print("(2nd shell taken as strongly bound as the first)")
print(f"Site blocking, relative size: {(z1+1)*c_main:.1e}")
print(f"Migration inputs (rough): {h_m} eV, {attempt:.0e} 1/s")
print(f"Decay time of small departures from pairing equilibrium is 1 hour at: {T_freeze:.0f} K")
x, y, s, theta, energy = state(c_main, 500.0)
print(f"Dissolved at 500 K if solution energy < {-k*500*math.log(x*s):.3f} eV")
print("no test failed")
```

Output:

```
Inputs (rough): h_S 2.4 eV, s_S 9.0 k, h_A 0.6 eV
Lattice constant 0.56 nm, dielectric constant 6.0
Neighbours: first shell 12, second shell 6
Cation sites: 2.278e+22 cm^-3
Sr density at 10 ppm: 2.278e+17 cm^-3
Coulomb pair energy e^2/(eps r): 0.606 eV
Partition sum, 10 ppm: T (K), mean count, formula count
  500  32.87  33.10
  820  336.39  336.54
  950  1667.28  1667.69
Random scan x/rule: min 0.6185, max 1.6175
Golden ratio 1.6180, inverse 0.6180
Boundaries: c (ppm), T1 (K), T2 (K)
  1  760.3  614.5
  10  869.6  771.2
  200  1069.8  1154.2
Direct boundary T3 at 200 ppm: 1044.3 K
KA*x at that T3: 1.76
Triple point without screening: T* 996.8 K, c* 77.1 ppm
x/c at triple point: 1.24698
With h_A 0.55 eV: T* 1079.9 K, c* 225.9 ppm
10 ppm: T (K), x, y, paired fraction, E (eV)
  400  1.504e-07  3.110e-20  0.9850  0.298
  500  8.275e-07  6.309e-15  0.9172  0.287
  600  2.403e-06  2.337e-11  0.7597  0.259
  700  4.635e-06  9.190e-09  0.5374  0.212
  800  7.363e-06  8.361e-07  0.3473  0.322
  900  2.065e-05  1.427e-05  0.3620  0.957
  1000  8.312e-05  7.825e-05  0.5131  1.155
  1050  1.586e-04  1.545e-04  0.5907  1.180
800 K: KS 6.156e-12, KA 7.228e+04
800 K: free vacancies 1.677e+17 cm^-3
Smallest E: c (ppm), E (eV), at T (K)
  1  0.133  664
  10  0.202  736
  200  0.263  822
Doping for smallest E of 0.05 eV: 0.0336 ppm
Neglected, 10 ppm: T (K), screening in linear theory (%), kappa*R, 2nd shell (%)
  500  +15.3  0.031  -17.7
  800  +12.7  0.072  -8.9
  1000  +66.6  0.263  -0.6
(2nd shell taken as strongly bound as the first)
Site blocking, relative size: 1.3e-04
Migration inputs (rough): 0.7 eV, 1e+13 1/s
Decay time of small departures from pairing equilibrium is 1 hour at: 301 K
Dissolved at 500 K if solution energy < 1.207 eV
no test failed
```
